# Finding a dipole loss peak under dc conduction from real permittivity: a numerical check

```python
"""
Result under test: for eps* = eps_inf + d_eps/(1 + i w tau) + sigma/(i w eps0)
the quantity D = -(pi/2) d(Re eps*)/d(ln w) does not contain sigma, peaks at
w tau = 1 and has height pi*d_eps/4, which is pi/2 times the dipole loss peak.
Symbols: w angular frequency, tau relaxation time, d_eps dipole strength,
sigma dc conductivity, h spacing of samples in ln w. eps* = eps' - i eps''.
Example: vacancy of charge 2e hopping round a trivalent dopant in ceria
(rough typical parameters). SI units inside, input energies in eV, engineering units in print.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi, eps0, e_charge = np.pi, const.epsilon_0, const.e
k_ev = const.k / const.e

# ---------- inputs of the example ----------
temperature = 400.0          # K
service_temperature = 873.0  # K
lattice = 0.541e-9           # m
dopant_fraction = 0.01       # of cation sites
attempt = 1e13               # 1/s
barrier_pair = 0.70          # eV, jump round the dopant
barrier_free = 0.60          # eV, jump of an unpaired vacancy
binding = 0.25               # eV
eps_inf = 25.0
sigma = 1e-6                 # S/m
thickness = 1e-3             # m
boundary_ratio = 1000.0      # grain size / boundary thickness
noise = 5e-4                 # relative to |eps*|
per_decade = 10

kT = const.k * temperature
charge = 2 * e_charge
radius = np.sqrt(3) * lattice / 4
pair_density = 0.5 * dopant_fraction * 4 / lattice**3
rate_pair = attempt * np.exp(-barrier_pair / (k_ev * temperature))
rate_free = attempt * np.exp(-barrier_free / (k_ev * temperature))
tau = 1 / (2 * rate_pair)
d_eps = pair_density * (charge * radius)**2 / (3 * eps0 * kT)
f_true = 1 / (2 * pi * tau)
eps_static = eps_inf + d_eps

# ---------- test: eight-site master equation gives one Debye term ----------
sites = np.array(list(itertools.product([-1, 1], repeat=3))) * lattice / 4
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
W0, W1 = np.zeros((8, 8)), np.zeros((8, 8))
for i in range(8):
    for j in range(8):
        step = sites[j] - sites[i]
        if i != j and np.linalg.norm(step) < 0.51 * lattice:
            tilt = charge * (step @ direction) / (2 * kT)
            W0[j, i] += rate_pair
            W0[i, i] -= rate_pair
            W1[j, i] += rate_pair * tilt
            W1[i, i] -= rate_pair * tilt
for x in (0.01, 0.4, 1.0, 5.0):
    w = x / tau
    dp = np.linalg.solve(1j * w * np.eye(8) - W0, W1 @ np.full(8, 1 / 8))
    response = pair_density * charge * ((sites @ direction) @ dp) / eps0
    assert abs(response - d_eps / (1 + 1j * x)) < 1e-9 * d_eps


def permittivity(w, alpha=1.0, hop_exponent=None, layer_ratio=None,
                 phase=0.0, conductivity=sigma):
    """Complex permittivity, with optional effects outside the ideal model."""
    eps = eps_inf + d_eps / (1 + (1j * w * tau)**alpha)
    eps = eps + conductivity / (1j * w * eps0)
    if hop_exponent is not None:
        eps = eps + (conductivity * (1j * w / rate_free)**hop_exponent
                     / (1j * w * eps0))
    if layer_ratio is not None:      # blocking layers in series with a bulk of full sample thickness
        eps = 1 / (1 / eps + 1 / (layer_ratio * eps_static))
    return eps * np.exp(1j * phase)


def derivative_loss(y, h=1e-3, **effects):
    """D at y = ln(w tau) by central difference of the real permittivity."""
    upper = permittivity(np.exp(y + h) / tau, **effects).real
    lower = permittivity(np.exp(y - h) / tau, **effects).real
    return -(pi / 2) * (upper - lower) / (2 * h)


def peak_of_D(**effects):
    best = minimize_scalar(lambda y: -derivative_loss(y, **effects),
                           bounds=(-0.7, 0.7), method="bounded",
                           options={"xatol": 1e-8})
    return best.x, -best.fun


# ---------- test: position, height, independence of sigma ----------
D_max = pi * d_eps / 4
for factor in (0.0, 1.0, 30.0):
    y_peak, height = peak_of_D(conductivity=factor * sigma)
    assert abs(y_peak) < 1e-4 and abs(height / D_max - 1) < 1e-5


def dipole_loss(y, alpha=1.0):
    return -(d_eps / (1 + (1j * np.exp(y))**alpha)).imag


# ---------- test: widths at half height ----------
half_D = brentq(lambda y: derivative_loss(y) - D_max / 2, 0, 3)
half_loss = brentq(lambda y: dipole_loss(y) - d_eps / 4, 0, 3)
assert abs(half_D - np.arccosh(np.sqrt(2))) < 1e-5
assert abs(half_loss - np.arccosh(2)) < 1e-9

# ---------- test: the loss is D smeared by the Kramers-Kronig kernel ----------
def kernel(v):
    return -np.log(np.tanh(v / 2))

weight = 2 * (quad(kernel, 0, 1)[0] + quad(kernel, 1, 30)[0])
assert abs(weight - pi**2 / 2) < 1e-7
for y in (0.0, 1.3, -2.0):
    def smeared(v):
        return (derivative_loss(y + v, conductivity=0.0)
                + derivative_loss(y - v, conductivity=0.0)) * kernel(v)
    total = quad(smeared, 0, 1)[0] + quad(smeared, 1, 15, limit=200)[0]
    assert abs(2 / pi**2 * total - dipole_loss(y)) < 1e-5 * d_eps

# ---------- test: Cole-Cole peak ratio, height and area ----------
for alpha in (0.9, 0.5, 0.1):
    ratio = derivative_loss(0.0, alpha=alpha) / dipole_loss(0.0, alpha)
    law = (pi * alpha / 2) / np.sin(pi * alpha / 2)
    assert abs(ratio / law - 1) < 1e-5
    reduced = derivative_loss(0.0, alpha=alpha) / D_max
    assert abs(reduced - alpha / (1 + np.cos(pi * alpha / 2))) < 1e-5
for alpha in (1.0, 0.7):
    area_loss = 2 * quad(lambda y: dipole_loss(y, alpha), 0, 40, limit=200)[0]
    area_D = 2 * quad(lambda y: derivative_loss(y, alpha=alpha,
                      conductivity=0.0), 0, 30, limit=200)[0]
    assert abs(area_loss / (pi * d_eps / 2) - 1) < 1e-6
    assert abs(area_D / (pi * d_eps / 2) - 1) < 1e-5

# ---------- test: conduction removes the loss maximum at s = d_eps/8 ----------
x = np.logspace(-1, 1, 4001)
for scale, has_maximum in ((0.98, True), (1.02, False)):
    loss = d_eps * x / (1 + x**2) + scale * d_eps / 8 / x
    assert np.any(np.diff(loss) > 0) == has_maximum
sigma_hide = eps0 * d_eps / (8 * tau)

# ---------- test: finite step scales the height by tanh(h)/h, keeps the position ----------
h = np.log(10) / per_decade
h_coarse = np.log(10) / 3
for step in (h, h_coarse):
    y_peak, height = peak_of_D(h=step)
    assert abs(y_peak) < 1e-4
    assert abs(height / D_max - np.tanh(step) / step) < 1e-7

# ---------- the algorithm on sampled data ----------
freq = np.logspace(2.5, 6.5, 4 * per_decade + 1)
clean = permittivity(2 * pi * freq)
assert np.all(np.diff(-clean.imag) < 0)      # no peak in the measured loss


def sampled_D(eps_real):
    return -(pi / 2) * (eps_real[2:] - eps_real[:-2]) / (2 * h)


def recover(eps_real):
    """Peak frequency and dipole strength from samples of eps'."""
    D = sampled_D(eps_real)
    top = int(np.clip(np.argmax(D), 2, len(D) - 3))
    offsets = np.arange(-2, 3) * h
    c2, c1, c0 = np.polyfit(offsets, np.log(D[top - 2:top + 3]), 2)
    f_peak = freq[top + 1] * np.exp(-c1 / (2 * c2))
    D_top = np.exp(c0 - c1**2 / (4 * c2))
    return f_peak, 4 / pi * D_top * h / np.tanh(h), D_top


f_clean, strength_clean, D_clean = recover(clean.real)
assert abs(f_clean / f_true - 1) < 5e-3
assert abs(strength_clean / d_eps - 1) < 5e-3

rng = np.random.default_rng(7)
trials = 3000
shape = (trials, len(freq))
noisy = clean * (1 + noise * (rng.normal(size=shape)
                              + 1j * rng.normal(size=shape)))
found = np.array([recover(row)[:2] for row in noisy.real])
f_error = found[:, 0] / f_true - 1
s_error = found[:, 1] / d_eps - 1
assert abs(f_error.mean()) < 0.01 and f_error.std() < 0.04
assert abs(s_error.mean()) < 0.01 and s_error.std() < 0.04
D_noisy = np.array([sampled_D(row) for row in noisy.real])
D_rms_law = (pi / 2 * noise / (2 * h)
             * np.sqrt(abs(clean[2:])**2 + abs(clean[:-2])**2))
assert np.all(abs(D_noisy.std(axis=0) / D_rms_law - 1) < 0.08)
top = int(np.argmax(sampled_D(clean.real)))

# ---------- size of neglected effects ----------
n_free = sigma * kT / (charge**2 * rate_free * (lattice / 2)**2)
debye_length = np.sqrt(eps0 * eps_static * kT / (n_free * charge**2))
electrode_ratio = thickness / (2 * debye_length)
escape = 3 * attempt * np.exp(-(barrier_free + binding)
                              / (k_ev * temperature)) * tau
coupling = 1 / (1 - d_eps / (3 * eps_inf)) - 1
f_service = attempt * np.exp(-barrier_pair
                             / (k_ev * service_temperature)) / pi
effects = [("blocking electrodes", dict(layer_ratio=electrode_ratio)),
           ("blocking grain boundaries, layer thickness not subtracted from bulk", dict(layer_ratio=boundary_ratio)),
           ("hopping dispersion, exponent 0.6", dict(hop_exponent=0.6)),
           ("phase error 1 mrad", dict(phase=1e-3)),
           ("Cole-Cole exponent 0.9", dict(alpha=0.9))]


def valley(ratio):
    """Frequency of the minimum of D between blocking and dipole peaks."""
    low = np.log(2 * pi * 5.0 * tau)
    best = minimize_scalar(lambda y: np.log(derivative_loss(
        y, layer_ratio=ratio)), bounds=(low, 0.0), method="bounded")
    return np.exp(best.x) * f_true


# ---------- printed numbers ----------
print(f"temperature {temperature:.0f} K, kT {k_ev*temperature:.5f} eV")
print(f"lattice constant {lattice*1e9:.3f} nm, site radius {radius*1e9:.4f} nm")
print(f"dopant fraction {100*dopant_fraction:.1f} %, attempt {attempt:.1e} 1/s")
print(f"barriers: pair {barrier_pair:.2f} eV, free {barrier_free:.2f} eV")
print(f"binding energy {binding:.2f} eV, eps_inf {eps_inf:.1f}")
print(f"pair density {pair_density*1e-6:.3e} cm^-3")
print(f"pair jump rate {rate_pair:.4e} 1/s, free {rate_free:.4e} 1/s")
print(f"relaxation time {tau*1e6:.3f} us")
print(f"true peak frequency {f_true:.1f} Hz")
print(f"true dipole strength {d_eps:.4f}, loss height {d_eps/2:.4f}")
print(f"height of D, continuous {D_max:.4f}, ratio to loss {2*D_max/d_eps:.4f}")
print(f"conductivity {sigma/100:.2e} S/cm")
print(f"hiding threshold {sigma_hide/100:.3e} S/cm, ratio {sigma/sigma_hide:.2f}")
print(f"conduction loss at peak frequency {sigma*tau/eps0:.3f}")
print(f"full width: D {2*half_D/np.log(10):.3f}, "
      f"loss {2*half_loss/np.log(10):.3f} decades")
print(f"sample spacing h {h:.5f}, tanh(h)/h {np.tanh(h)/h:.5f}")
print(f"3 per decade: h {h_coarse:.4f}, tanh(h)/h {np.tanh(h_coarse)/h_coarse:.4f}")
print("samples: f (Hz), eps', total eps'', D")
D_samples = sampled_D(clean.real)
for i in range(top - 2, top + 5):
    print(f"  {freq[i]:9.1f} {clean[i].real:9.4f} {-clean[i].imag:8.4f} "
          f"{D_samples[i-1]:7.4f}")
print(f"clean data: peak {f_clean:.1f} Hz, error {100*(f_clean/f_true-1):.3f} %")
print(f"clean data: D height from parabola {D_clean:.4f}")
print(f"clean data: strength {strength_clean:.4f}, loss height "
      f"{strength_clean/2:.4f}, error {100*(strength_clean/d_eps-1):.3f} %")
print(f"noise {100*noise:.2f} % of |eps*|, {trials} records")
print(f"rms error of D: at peak {D_rms_law[top]:.4f}, "
      f"at {freq[1]:.0f} Hz {D_rms_law[0]:.4f}")
print(f"noisy peak frequency: bias {100*f_error.mean():.2f} %, "
      f"scatter {100*f_error.std():.2f} %")
print(f"noisy strength: bias {100*s_error.mean():.2f} %, "
      f"scatter {100*s_error.std():.2f} %")
print("neglected effects: change of peak frequency, of D height")
for name, options in effects:
    y_peak, height = peak_of_D(**options)
    print(f"  {name}: {100*(np.exp(y_peak)-1):.3f} %, "
          f"{100*(height/D_max-1):.3f} %")
print(f"sample thickness {thickness*1e3:.1f} mm, Debye length "
      f"{debye_length*1e9:.2f} nm, ratio L/(2 length) {electrode_ratio:.3e}")
print(f"grain size / boundary thickness {boundary_ratio:.0f}")
print(f"D minimum: electrodes {valley(electrode_ratio):.0f} Hz, "
      f"boundaries {valley(boundary_ratio):.0f} Hz")
print(f"free vacancies / pairs {100*n_free/pair_density:.2f} %")
print(f"pair escape rate / relaxation rate {100*escape:.2f} %")
print(f"dipole coupling, mean-field rise of strength {100*coupling:.1f} %")
print(f"peak frequency of intact pairs at {service_temperature:.0f} K {f_service*1e-6:.0f} MHz")
print("checks complete")
```

Running it gives:

```
temperature 400 K, kT 0.03447 eV
lattice constant 0.541 nm, site radius 0.2343 nm
dopant fraction 1.0 %, attempt 1.0e+13 1/s
barriers: pair 0.70 eV, free 0.60 eV
binding energy 0.25 eV, eps_inf 25.0
pair density 1.263e+20 cm^-3
pair jump rate 1.5149e+04 1/s, free 2.7563e+05 1/s
relaxation time 33.005 us
true peak frequency 4822.1 Hz
true dipole strength 4.8518, loss height 2.4259
height of D, continuous 3.8106, ratio to loss 1.5708
conductivity 1.00e-08 S/cm
hiding threshold 1.627e-09 S/cm, ratio 6.15
conduction loss at peak frequency 3.728
full width: D 0.766, loss 1.144 decades
sample spacing h 0.23026, tanh(h)/h 0.98269
3 per decade: h 0.7675, tanh(h)/h 0.8410
samples: f (Hz), eps', total eps'', D
     2511.9   28.8163   9.1439  2.5576
     3162.3   28.3927   7.9091  3.1757
     3981.1   27.8852   6.8971  3.6170
     5011.9   27.3323   6.0106  3.7393
     6309.6   26.7890   5.1896  3.4988
     7943.3   26.3065   4.4151  2.9799
    10000.0   25.9153   3.6957  2.3392
clean data: peak 4825.1 Hz, error 0.062 %
clean data: D height from parabola 3.7416
clean data: strength 4.8478, loss height 2.4239, error -0.082 %
noise 0.05 % of |eps*|, 3000 records
rms error of D: at peak 0.0676, at 398 Hz 0.1361
noisy peak frequency: bias -0.11 %, scatter 1.97 %
noisy strength: bias 0.07 %, scatter 1.22 %
neglected effects: change of peak frequency, of D height
  blocking electrodes: -0.000 %, -0.001 %
  blocking grain boundaries, layer thickness not subtracted from bulk: -0.022 %, -0.120 %
  hopping dispersion, exponent 0.6: -2.640 %, 13.291 %
  phase error 1 mrad: -0.027 %, 0.154 %
  Cole-Cole exponent 0.9: -0.000 %, -22.175 %
sample thickness 1.0 mm, Debye length 2.31 nm, ratio L/(2 length) 2.166e+05
grain size / boundary thickness 1000
D minimum: electrodes 124 Hz, boundaries 482 Hz
free vacancies / pairs 2.11 %
pair escape rate / relaxation rate 1.93 %
dipole coupling, mean-field rise of strength 6.9 %
peak frequency of intact pairs at 873 K 290 MHz
checks complete
```
